\section*{Uniform Screening Charge and the Lany-Zunger Reduction of the Point-Charge Correction}

A charged defect computed in a periodic supercell interacts with its own images and with the background that neutralizes the cell. If this energy is left in place, the formation energy depends on the chosen cell size and converges only as the inverse of its side. For a doubly charged vacancy in an oxide cell about one nanometre wide the error can exceed 1 eV. The point-charge correction removes the leading part of it, but the Lany-Zunger correction removes less, because it subtracts a term attributed to screening charge spread through the cell. Using the smaller correction without knowing what that term represents can shift a defect level by tenths of an electronvolt.

Consider a charge \(q\) at the centre of a simple cubic cell of side \(L\), in a homogeneous, isotropic, linear dielectric of relative permittivity \(\varepsilon\). Equations are in Gaussian form; in numerical work \(q\) counts elementary charges and \(q^2\) is multiplied by \(e^2/(4\pi\varepsilon_0)\). The electrostatic potential has zero average over the cell, and a correction is the energy to be added to the supercell result. The Lany-Zunger form is
\begin{equation}
E_{\rm LZ}=\left[1-\frac{\pi}{3\alpha}\left(1-\frac1\varepsilon\right)\right]
\frac{\alpha q^2}{2\varepsilon L},\qquad \frac{\pi}{3\alpha}=0.369,
\label{lz}
\end{equation}
where \(\alpha=2.8373\) is the Madelung constant of the simple cubic lattice of point charges in a uniform background. The fraction follows from a definite recipe, derived below. Whether the recipe gives the energy of the dielectric supercell is a separate question, and the answer depends on how the potential is aligned.

Let \(\psi(\mathbf r)\) be the periodic potential of a unit charge in vacuum with its background:
\begin{equation}
\nabla^2\psi=-4\pi\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1{L^3}\right],
\qquad \int_{\rm cell}\psi\,d^3r=0 .
\end{equation}
Subtracting \(1/r\) removes the point source at the origin. The remainder \(\chi=\psi-1/r\) is regular for \(r<L\), the distance to the nearest image, and there it obeys \(\nabla^2\chi=4\pi/L^3\). Its value at the origin defines \(\alpha\) through \(\chi(0)=-\alpha/L\). The spherically symmetric part \(f(r)\) satisfies
\begin{equation}
\frac1{r^2}\frac{d}{dr}\left(r^2\frac{df}{dr}\right)=\frac{4\pi}{L^3}
\;\Rightarrow\; \frac{df}{dr}=\frac{4\pi r}{3L^3}
\;\Rightarrow\; f=-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}.
\end{equation}
The integration constant in \(df/dr\) vanishes because \(f\) is regular. Cubic symmetry forbids angular terms of first, second and third order, so that
\begin{equation}
\psi(\mathbf r)=\frac1r-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}
+O\!\left(\frac{r^4}{L^5}\right).
\label{expansion}
\end{equation}
The parabola is the potential of the background; the last term is a cubic harmonic produced by the images.

Now replace the point charge by a localized density \(\rho\) with total charge \(q\), still in vacuum. Its periodic potential is \(\int\rho(\mathbf r')\psi(\mathbf r-\mathbf r')d^3r'\). This has zero average, so the background adds no separate interaction energy. The periodic energy is half the double integral of \(\rho\rho'\psi\), and the isolated energy has \(1/|\mathbf r-\mathbf r'|\) in place of \(\psi\). Their difference is
\begin{equation}
E_{\rm per}-E_{\rm iso}=\frac12\iint\rho(\mathbf r)\rho(\mathbf r')
\left[-\frac\alpha L+\frac{2\pi}{3L^3}|\mathbf r-\mathbf r'|^2\right]
d^3r\,d^3r'+O(L^{-5}).
\end{equation}
Expanding the square as \(r^2+r'^2-2\mathbf r\cdot\mathbf r'\) gives
\begin{equation}
\iint\rho\rho'|\mathbf r-\mathbf r'|^2d^3r\,d^3r'=2qQ-2p^2,\qquad
Q=\int\rho\,r^2d^3r,\quad \mathbf p=\int\rho\,\mathbf r\,d^3r .
\end{equation}
For a defect without a dipole, \(\mathbf p=0\), and hence
\begin{equation}
E_{\rm per}-E_{\rm iso}=-\frac{\alpha q^2}{2L}+\frac{2\pi qQ}{3L^3}+O(L^{-5}).
\label{mp}
\end{equation}
These are the leading and third-order Makov-Payne terms. A test used two concentric Gaussian charges, \(1.5q\) and \(-0.5q\), with widths \(0.09L\) and \(0.06L\). Their second moment is \(0.03105\,qL^2\). Direct summation and equation~(\ref{mp}) both give a shift of \(-1.353618\,q^2/L\).

The recipe carries this result into a dielectric by dividing both terms by \(\varepsilon\). Reversing the sign, because a correction undoes the shift, gives
\begin{equation}
E_{\rm corr}=\frac{\alpha q^2}{2\varepsilon L}-\frac{2\pi qQ}{3\varepsilon L^3}.
\label{recipe}
\end{equation}
It then takes \(Q\) from the screening charge, whose distribution follows from Gauss's law. The defect charge and the background are the free sources, so
\begin{equation}
\nabla\cdot\mathbf D=4\pi q\left[\delta(\mathbf r)-\frac1{L^3}\right]
\end{equation}
within one cell. With \(\mathbf D=\varepsilon\mathbf E\), the polarization is \(\mathbf P=(\varepsilon-1)\mathbf E/(4\pi)=(1-1/\varepsilon)\mathbf D/(4\pi)\), and the bound charge density is
\begin{equation}
\rho_{\rm b}=-\nabla\cdot\mathbf P
=-q\left(1-\frac1\varepsilon\right)\delta(\mathbf r)
+\frac{q}{L^3}\left(1-\frac1\varepsilon\right).
\label{bound}
\end{equation}
The first part screens the defect locally. The second has the opposite total charge and fills the cell uniformly. Their sum is zero, since polarization moves charge without creating it. Around an isolated defect in a large finite sample the compensating charge sits on the distant surface; a periodic cell has no surface, and the charge appears throughout the volume.

This can be examined in a dielectric built from discrete parts. Place polarizable point dipoles on a simple cubic lattice of unit spacing, with a polarizability that gives \(\varepsilon=4\) through the Clausius-Mossotti relation, and put the charge at the centre of one cube of dipoles. Averaging the displacement field over planes normal to \(x\), and using its antisymmetry about the defect and about the cell boundary, gives \(L^2D_x/(4\pi)=q(1/2-x/L)\) for \(0<x<L\). A few spacings away from the defect, where the continuum description can apply, the total dipole of one plane should therefore be
\begin{equation}
M(x)=q\left(1-\frac1\varepsilon\right)\left(\frac12-\frac xL\right),
\end{equation}
in units of charge times spacing. The linear fall is the signature of uniform bound charge. In a cell 20 spacings wide, the plane at \(x=2.5\) has a computed dipole of 0.28122, against 0.28125 from the formula. The slope between \(x=2.5\) and \(x=4.5\) corresponds to a uniform charge of \(0.7497q\), where equation~(\ref{bound}) gives \(0.75q\). The assumed spreading thus holds in this model after averaging over planes, provided they lie a few spacings from the defect. In the planes next to the charge the dipole is well below the formula, and close to the individual dipoles the microscopic density is not uniform.

The local part of \(\rho_{\rm b}\), treated as a point, has no second moment. For the uniform part one needs the mean of \(r^2\) over the cube:
\begin{equation}
\langle r^2\rangle=\frac3L\int_{-L/2}^{L/2}x^2dx
=\frac3L\,\frac{L^3}{12}=\frac{L^2}{4},\qquad
Q=q\left(1-\frac1\varepsilon\right)\frac{L^2}{4}.
\end{equation}
The factor \(L^2\) turns the nominal \(L^{-3}\) term into an \(L^{-1}\) term:
\begin{equation}
\frac{2\pi qQ}{3\varepsilon L^3}
=\frac{2\pi q^2}{3\varepsilon L^3}\left(1-\frac1\varepsilon\right)\frac{L^2}{4}
=\frac{\pi q^2}{6\varepsilon L}\left(1-\frac1\varepsilon\right).
\label{third}
\end{equation}
Its ratio to the point-charge term is
\begin{equation}
\frac{\pi q^2(1-1/\varepsilon)/(6\varepsilon L)}{\alpha q^2/(2\varepsilon L)}
=\frac{\pi}{3\alpha}\left(1-\frac1\varepsilon\right)
=0.369\left(1-\frac1\varepsilon\right).
\end{equation}
Substitution in equation~(\ref{recipe}) gives equation~(\ref{lz}). Without screening, \(\varepsilon=1\), there is no reduction. For large \(\varepsilon\) the bracket tends to 0.631, while the correction itself tends to zero because of the prefactor \(1/\varepsilon\). The number 0.369 belongs to the simple cubic cell: another shape changes both \(\alpha\) and the second moment.

The algebra is sound, but the substitution goes beyond the conditions under which equation~(\ref{mp}) was obtained. That equation needs a charge confined to a region small compared with \(L\). For a charge filling the cell, the terms omitted from equation~(\ref{expansion}) also contribute at order \(1/L\), since \(r^4/L^5\) is then of order \(1/L\). The full interaction of a uniform charge with the periodic potential is its charge times the cell average of that potential, which is zero. In units of \(1/L\), the four parts of \(\psi\) have the cell averages
\begin{equation}
\underbrace{2.38008}_{1/r}
\underbrace{-\,2.83730}_{-\alpha/L}
\underbrace{+\,0.52360}_{\text{parabola}}
\underbrace{-\,0.06638}_{\text{harmonics}}=0 .
\end{equation}
The third number is \(\pi/6\), the coefficient in equation~(\ref{third}). In the recipe the screening charge contributes only through the parabola: the effect of the constant cancels between its local and uniform parts, and the \(1/r\) and harmonic pieces are left out. The zero found here for the uniform charge is therefore lost.

There is a second difficulty. The factor \(1/\varepsilon\) already represents screening. In a linear dielectric the work of building up the defect charge is \(\int_0^q\phi(q')\,dq'\), with \(\phi\) proportional to \(q'\), so the energy is half the external charge times the total potential. The bound charge acts through that potential and is not to be counted again as a source. For a point charge the potential is \(q\psi/\varepsilon\). The local term \(q/(\varepsilon r)\) is the same in the periodic and the isolated system and drops out of the difference:
\begin{equation}
E_{\rm per}-E_{\rm iso}=\frac q2\,\frac q\varepsilon\,\chi(0)
=-\frac{\alpha q^2}{2\varepsilon L}.
\label{full}
\end{equation}
With the zero of potential at the cell average, the leading correction in this model is therefore the full point-charge term.

The dipole lattice decides between the two forms without assuming a macroscopic \(1/\varepsilon\) in the energy. Its energy is the vacuum image energy of the charge plus the polarization energy, which equals minus one half of the sum of each induced dipole times the vacuum field of the charge, its images and the neutralizing background. For a cell \(n\) spacings wide, equation~(\ref{full}) predicts a leading size dependence of \(-\alpha/(8n)\) in units of \(q^2\) per spacing. Between \(n=16\) and \(n=20\) the computed energy rises from \(-0.790309\) to \(-0.785934\), that is, by 0.00438. The full term predicts
\begin{equation}
\frac{2.8373}{8}\left(\frac1{16}-\frac1{20}\right)=0.00443,
\end{equation}
whereas the reduced form, with its factor 0.723 at \(\varepsilon=4\), predicts 0.00321. Fitting a constant and the powers \(n^{-1}\), \(n^{-3}\) and \(n^{-5}\) to widths 8, 12, 16 and 20 gives 1.0005 times the full coefficient. The same fit to widths 4, 6, 8 and 10 gives 1.019. The deviation shrinks in larger cells, as would be expected if it comes from omitted higher powers.

The reduced form can nevertheless lead to a nearly correct total when a separate potential alignment is added. In a formation energy, the reservoir level of the electrons is placed relative to a reference potential. If that reference is the electrostatic potential in an outer region of the defect cell, compared with the perfect crystal, the electron potential energy there differs by \(\Delta V=-\phi_{\rm out}\), with \(\phi\) in volts and \(\Delta V\) in electronvolts. The formation energy then acquires
\begin{equation}
q\Delta V=-\frac{q^2}{\varepsilon}\langle\psi\rangle_{\rm out}.
\end{equation}
Take the outer region to be the part of the cell outside a centred sphere of radius \(R\le L/2\). Since \(\psi\) integrates to zero over the cell, its outer integral is minus its inner integral, and the cubic harmonics vanish on integration over the sphere. Thus
\begin{align}
\int_{r<R}\psi\,d^3r
&=4\pi\int_0^R\left(r-\frac{\alpha r^2}{L}
+\frac{2\pi r^4}{3L^3}\right)dr\nonumber\\
&=2\pi R^2-\frac{4\pi\alpha R^3}{3L}+\frac{8\pi^2R^5}{15L^3}.
\end{align}
For the inscribed sphere, \(R=L/2\), division by the outer volume \(L^3(1-\pi/6)\) gives
\begin{equation}
\langle\psi\rangle_{\rm out}
=-\frac1L\,\frac{\pi/2-\pi\alpha/6+\pi^2/60}{1-\pi/6}
=-\frac{0.5241}{L}.
\end{equation}
An average over grid points outside the sphere gives \(-0.5248/L\).

The value 0.5241 lies close to \(\pi/6=0.5236\), although the two expressions differ. The closeness matters, because adding this alignment to \(E_{\rm LZ}\) gives
\begin{equation}
E_{\rm LZ}+q\Delta V-\frac{\alpha q^2}{2\varepsilon L}
=\frac{q^2}{\varepsilon L}\left[0.5241-\frac\pi6
+\frac{\pi}{6\varepsilon}\right]
\simeq\frac{\pi q^2}{6\varepsilon^2L}.
\label{excess}
\end{equation}
The sum exceeds the full correction by about \(0.369/\varepsilon\) of that correction. For this region, reduced term and outer alignment together nearly restore the full term at large permittivity; at small permittivity they overshoot. The result depends on the region chosen. At large permittivity the sum is 0.92 of the full term for \(R=0.4L\), 0.70 if the reference is the centre of a face, and 1.20 if it is a corner of the cell. Averaging over the whole cell makes the alignment vanish in this model, and the reduced form then corrects too little. Conversely, adding the raw outer alignment to the full correction overshoots it by \(0.5241\,q^2/(\varepsilon L)\), about 37\% of that correction at any permittivity. To keep the full term while aligning in the outer region, one must first subtract the model potential \(q\psi/\varepsilon\) there. For the ideal point charge nothing is then left to align.

For a numerical case, take an oxygen vacancy with \(q=+2\) in a cubic \(\mathrm{HfO_2}\)-like gate dielectric. Rough typical inputs are a lattice constant of 0.51~nm, an electronic permittivity of 5 and a static permittivity of 25. A \(2\times2\times2\) cell has \(L=1.02\)~nm. With the ions clamped, \(\varepsilon=5\), and
\begin{align}
\frac{\alpha q^2}{2\varepsilon L}\frac{e^2}{4\pi\varepsilon_0}
&=\frac{2.8373\times4\times1.440\ \mathrm{eV\,nm}}
{2\times5\times1.02\ \mathrm{nm}}=1.60\ \mathrm{eV},\\
E_{\rm LZ}&=(1-0.369\times0.8)\times1.602\ \mathrm{eV}=1.13\ \mathrm{eV}.
\end{align}
The reduced correction equals \(1.81\times10^{-19}\)~J. The difference of 0.47~eV raises the formation energy of the charged vacancy when the full term is used. With the neutral state unchanged, the \((2+/0)\) level falls by half as much, 0.24~eV, relative to the valence band. At fixed Fermi level and 1000~K, the Boltzmann factor for the charged vacancy differs by a factor of about 240 between the two choices.

Outer alignment contributes 0.59~eV, so the reduced term plus alignment is 1.72~eV. This is 0.12~eV above the full term, or 7\% of it, in agreement with \(0.369/5\). Enlarging the cell at fixed permittivity does not change the ratio of the two corrections. At \(L=2.04\)~nm they are 0.80 and 0.56~eV, still 0.24~eV apart.

Among the assumptions sized here for the supercell, the one with the largest effect is that the ions stay clamped. If they relax and the static permittivity applies, the full correction drops from 1.60 to 0.32~eV and the reduced one to 0.21~eV; reduced term plus outer alignment is then 0.33~eV, within 2\% of the full value. The permittivity must match the relaxation allowed in the supercell. Pure bulk \(\mathrm{HfO_2}\) is monoclinic at room temperature, and deposited films may be amorphous or polycrystalline, so a single cubic permittivity is an idealization. With clamped ions, lowering one principal permittivity from 5 to 4.5 raises the full correction by 0.06~eV, and raising all three by 10\% lowers it by 0.15~eV. A root-mean-square radius of 0.12~nm for the defect charge gives a third-order term of 0.03~eV, to be subtracted. The discreteness of the dielectric can matter more, because this cell is only four oxygen spacings wide. In the dipole lattice with \(n=4\) and \(\varepsilon=5\), the image energy is 0.88 of the full term for a charge at a cube centre and 0.83 for a charge on a lattice site. On the scale of the example this is a shortfall of 0.20 to 0.28~eV, about half the gap between the two corrections; at \(n=8\) the shortfall is below 4\%. The full term is thus the correct \(1/L\) coefficient, but in a cell this small neither correction alone is accurate to 0.1~eV in that model.

Linear response is assumed throughout and is not tested here. The field of an isolated defect at distance \(L/2\) would be about 22~MV/cm, against a rough breakdown field of 5~MV/cm. In the supercell the images and the background change this field, and at the centres of the cell faces it vanishes by symmetry. Breakdown is a property of a macroscopic film and not a threshold for atomic polarization, so the comparison does not show that the response is nonlinear. Close to the defect the model field varies as the inverse square of the distance, so any departure from linearity would be expected there first. Tunnelling between images depends strongly on the effective mass. For a state 2~eV below the barrier, the amplitude factor over one cell is \(6\times10^{-4}\) with the free-electron mass, but about 0.04 with one fifth of that mass, which is nearer to values used for such oxides. Overlap between images therefore cannot be ruled out in a cell this small. These estimates concern the dielectric model; they do not replace a first-principles calculation of the vacancy, whose local bonding and relaxation are absent here. The numerical output lists the main values.

\section*{Table of computed values}
\begin{verbatim}
Madelung constant alpha: 2.837297 (no unit)
Laplacian of regular potential / 4 pi: 1.00059
mean r^2 over cube / L^2: 0.250000
fraction pi/(3 alpha): 0.36908
same fraction from numerical potential: 0.36930
Cell averages of the pieces of psi, in 1/L:
  1/r: 2.38008; constant: -2.83730
  parabola: 0.52360; harmonics: -0.06638
  sum: 1.3e-13 in size
Localized charge, second moment: 0.03105 q L^2
  energy shift, direct: -1.353618 q^2/L
  energy shift, formula: -1.353618 q^2/L
Mean psi outside inscribed sphere: -0.52410 1/L
  same from grid: -0.52483 1/L
Dipole lattice, permittivity: 4.0
  cell side 8 spacings: energy -0.811559 q^2/spacing
  cell side 12 spacings: energy -0.797529 q^2/spacing
  cell side 16 spacings: energy -0.790309 q^2/spacing
  cell side 20 spacings: energy -0.785934 q^2/spacing
  measured factor on alpha q^2/(2 eps L): 1.00048
  same fit, cells of 4 to 10 spacings: 1.01908
  Lany-Zunger factor: 0.72319
  plane at 2.5 spacings: dipole 0.28122, uniform-charge law 0.28125 q
  plane at 3.5 spacings: dipole 0.24375, uniform-charge law 0.24375 q
  plane at 4.5 spacings: dipole 0.20625, uniform-charge law 0.20625 q
  uniform screening charge from planes: 0.74975 q
Example: q = +2 e, a = 0.51 nm, L = 1.02 nm
  electronic permittivity: 5.0; static: 25.0
  e^2/(4 pi eps0): 1.43996 eV nm
  full correction: 1.6022 eV
  Lany-Zunger factor: 0.7047
  reduced correction: 1.1291 eV = 1.809e-19 J
  full minus reduced: 0.4731 eV
  resulting shift of (2+/0) level: 0.2365 eV
  outer-region alignment: 0.5919 eV
  reduced plus alignment: 1.7210 eV
  its excess over full: 0.1188 eV
  L = 1.53 nm: full 1.0681, reduced 0.7527 eV
  L = 2.04 nm: full 0.8011, reduced 0.5646 eV
Relaxed ions: full 0.3204, reduced 0.2069 eV
  reduced plus alignment: 0.3253 eV
Anisotropy, eps_z = 4.5: full changes 0.0557 eV
Defect radius 0.12 nm: third-order term 0.0327 eV
Permittivity 10 % higher: full falls by 0.1457 eV
Isolated-defect field at L/2: 22.1 MV/cm
  rough breakdown field: 5.0 MV/cm
Image tunnelling, depth 2.0 eV: exp(-kappa L) = 6.2e-04
Population factor of the difference at 1000 K: 242
\end{verbatim}
